# Point charge in oxide between grounded plates: Bessel series and screening length: a numerical check

```python
# Result under test: a point charge at height z0 in an oxide (permittivity kappa)
# between grounded plates z=0 and z=d has the potential
#   phi = q/(pi eps0 kappa d) * sum_n sin(n pi z0/d) sin(n pi z/d) K0(n pi rho/d),
# whose far lateral decay is exp(-pi rho/d)/sqrt(rho): screening length d/pi.
# Energies are those of a second electron in the potential of a trapped electron.
# Lengths in nm, energies in eV; rho = lateral distance, z = height.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import k0, k1

COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # e^2/(4 pi eps0), eV nm
KAPPA = 3.9            # SiO2, rough static value
D = 10.0               # oxide thickness, nm
Z0 = 4.0               # trap height, nm
TEMPERATURE = 300.0    # K
KT = const.k * TEMPERATURE / const.e


def series_terms(rho, z, z0, d=D, nmax=400):
    n = np.arange(1, nmax + 1)
    k = n * np.pi / d
    return 4 * COULOMB / (KAPPA * d) * np.sin(k * z0) * np.sin(k * z) * k0(k * rho)


def series_energy(rho, z, z0, d=D):
    return series_terms(rho, z, z0, d).sum()


IMAGE_INDEX = np.arange(-100000, 100001)


def image_energy(rho, z, z0, d=D):
    """Direct sum over the image charges of both plates."""
    shift = 2 * d * IMAGE_INDEX
    same = 1 / np.sqrt(rho**2 + (z - z0 - shift)**2)
    opposite = 1 / np.sqrt(rho**2 + (z + z0 - shift)**2)
    return COULOMB / KAPPA * np.sum(same - opposite)


def one_plate_energy(rho, z, z0):
    return COULOMB / KAPPA * (1 / np.hypot(rho, z - z0) - 1 / np.hypot(rho, z + z0))


def layered_modes(left, right, h=0.005, count=20):
    """Transverse modes of oxide plus screening plates by finite differences.
    Each plate is (thickness, permittivity, screening length), or None if ideal."""
    eps, inv_len2, n_left = [], [], 0
    for layer in (left, (D, KAPPA, np.inf), right):
        if layer is None:
            continue
        cells = int(round(layer[0] / h))
        if layer is left:
            n_left = cells
        eps += [layer[1]] * cells
        inv_len2 += [1 / layer[2]**2] * cells
    eps, inv_len2 = np.array(eps), np.array(inv_len2)
    inner = 2 * eps[:-1] * eps[1:] / (eps[:-1] + eps[1:]) / h**2
    faces = np.concatenate(([2 * eps[0] / h**2], inner, [2 * eps[-1] / h**2]))
    diagonal = (faces[:-1] + faces[1:]) / eps + inv_len2
    off_diagonal = -inner / np.sqrt(eps[:-1] * eps[1:])
    values, vectors = eigh_tridiagonal(diagonal, off_diagonal, select='i',
                                       select_range=(0, count - 1))
    heights = (np.arange(len(eps)) + 0.5 - n_left) * h
    return np.sqrt(values), heights, vectors / np.sqrt(eps * h)[:, None]


def layered_energy(modes, rho, z, z0):
    k, heights, psi = modes
    at_z = np.array([np.interp(z, heights, p) for p in psi.T])
    at_z0 = np.array([np.interp(z0, heights, p) for p in psi.T])
    return 2 * COULOMB * np.sum(at_z * at_z0 * k0(k * rho))


def phase_condition_k(plates):
    """Slowest lateral decay rate from the phase lost at each screening plate."""
    def mismatch(k):
        lost = sum(np.arctan(KAPPA * k / (e * np.sqrt(1 / s**2 - k**2)))
                   for _, e, s in plates)
        return k * D + lost - np.pi
    return brentq(mismatch, 1e-6, np.pi / D)


# --- Radial function: integral definition and unit-source solution
for x in (0.3, 1.0, 4.0):
    integral = quad(lambda t: np.exp(-x * np.cosh(t)), 0, 8)[0]
    assert abs(integral / k0(x) - 1) < 1e-7
for k, rho in ((0.7, 0.8), (1.3, 2.0)):
    # heat kernel integrated over time, with t = exp(s)
    source = quad(lambda s: np.exp(-rho**2 / (4 * np.exp(s)) - k**2 * np.exp(s))
                  / (4 * np.pi), -12, 8, epsabs=1e-13, limit=200)[0]
    assert abs(source / (k0(k * rho) / (2 * np.pi)) - 1) < 1e-7
assert abs(1e-4 * k1(1e-4) - 1) < 1e-6
assert abs(k0(60.0) / (np.sqrt(np.pi / 120) * np.exp(-60.0)) - 1) < 3e-3

# --- Mode amplitudes: projection of the image potential on each sine
nodes, weights = np.polynomial.legendre.leggauss(60)
z_nodes = D * (nodes + 1) / 2
image_profile = np.array([image_energy(3.0, z, Z0) for z in z_nodes])
for n in (1, 2, 3):
    projected = np.sum(weights * image_profile * np.sin(n * np.pi * z_nodes / D))
    amplitude = 4 * COULOMB / (KAPPA * D) * np.sin(n * np.pi * Z0 / D) * k0(n * np.pi * 3 / D)
    assert abs(projected - amplitude) < 1e-7 * abs(image_profile).max()

# --- Whole series against images and against diagonalization
worst = 0.0
for rho in (0.5, 2.0, 10.0, 30.0):
    for z in (1.0, 4.0, 8.5):
        worst = max(worst, abs(series_energy(rho, z, Z0) / image_energy(rho, z, Z0) - 1))
assert worst < 1e-5
ideal_modes = layered_modes(None, None)
u_diag = layered_energy(ideal_modes, 10.0, Z0, Z0)
assert abs(u_diag / series_energy(10.0, Z0, Z0) - 1) < 1e-4

# --- Remainder bound, uniform in both heights, using the image potential
r = np.exp(-np.pi)
bound = (1 + r) / (1 - r)**3 - 1
largest_remainder = 0.0
for za in (0.5, 2.0, 4.0, 7.0, 9.5):
    for zb in (0.5, 2.0, 4.0, 7.0, 9.5):
        first = series_terms(D, za, zb, nmax=1)[0]
        largest_remainder = max(largest_remainder, abs(image_energy(D, za, zb) / first - 1))
assert largest_remainder < bound


# --- Local decay length from the image potential
def local_length(rho, step=0.01):
    slope = (image_energy(rho + step, Z0, Z0) - image_energy(rho - step, Z0, Z0)) / (2 * step)
    return -image_energy(rho, Z0, Z0) / slope


x_far = 4 * np.pi
assert abs(local_length(4 * D) / (D / np.pi * k0(x_far) / k1(x_far)) - 1) < 1e-4
for z in (1.0, 8.5):
    rate = -np.log(image_energy(4 * D, z, Z0) / image_energy(3.5 * D, z, Z0)) / (0.5 * D)
    rate -= np.log(4 / 3.5) / (2 * 0.5 * D)      # remove the 1/sqrt(rho) factor
    assert abs(rate * D / np.pi - 1) < 3e-3

# --- One plate only: algebraic dipole tail
tail_power = np.log(one_plate_energy(440, Z0, Z0) / one_plate_energy(400, Z0, Z0)) / np.log(1.1)
assert abs(tail_power + 3) < 3e-3
assert abs(one_plate_energy(400, Z0, Z0) / (COULOMB / KAPPA * 2 * Z0**2 / 400**3) - 1) < 2e-3

# --- Local-screening model of the plates: metal, heavily doped silicon
# It confines the metal's electrons to the plate and lets silicon screen right up
# to the oxide; charge spilling out of a real metal would shorten the decay length.
METAL_LENGTH = 0.05                 # nm, rough
KAPPA_SI, DOPING, NC = 11.7, 1e19, 2.8e19   # last two in cm^-3, NC rough at 300 K
degeneracy = 1 + DOPING / NC / np.sqrt(8)
si_length = np.sqrt(KAPPA_SI * KT / (4 * np.pi * COULOMB * DOPING * 1e-21) * degeneracy)
metal = (0.6, 1.0, METAL_LENGTH)
metal_right = (0.6, 1.0, METAL_LENGTH)
silicon = (15.0, KAPPA_SI, si_length)
modes_metal = layered_modes(metal, metal_right)
modes_silicon = layered_modes(metal, silicon)
k_metal = phase_condition_k((metal, metal_right))
k_silicon = phase_condition_k((metal, silicon))
assert abs(modes_metal[0][0] / k_metal - 1) < 1e-3
assert abs(modes_silicon[0][0] / k_silicon - 1) < 1e-3

# --- Other neglected effects
spacing = 1e7 / np.sqrt(1e12)       # square-array trap spacing, nm, at 1e12 cm^-2
u_spacing = series_energy(spacing, Z0, Z0)
gap = 1e-3
field_near = image_energy(0.0, gap, Z0) / gap         # V/nm
field_far = image_energy(0.0, D - gap, Z0) / gap
si_drop = field_far * KAPPA / KAPPA_SI * si_length
TRAP_DEPTH, MASS, ATTEMPT = 2.5, 0.5, 1e13            # eV, m_e, 1/s, all rough
decay = np.sqrt(2 * MASS * const.m_e * TRAP_DEPTH * const.e) / const.hbar * 1e-9
escape_time = np.exp(2 * decay * Z0) / ATTEMPT


def terms_needed(rho):
    partial = np.cumsum(series_terms(rho, Z0, Z0))
    outside = np.flatnonzero(abs(partial / partial[-1] - 1) > 1e-6)
    return outside[-1] + 2 if len(outside) else 1


print(f"e^2/(4 pi eps0) = {COULOMB:.5f} eV nm")
print(f"oxide: thickness {D:.1f} nm, trap height {Z0:.1f} nm, permittivity {KAPPA}")
print(f"screening length d/pi = {D/np.pi:.4f} nm")
print(f"series prefactor 4 e^2/(4 pi eps0 kappa d) = {4e3*COULOMB/(KAPPA*D):.2f} meV")
print(f"sin^2(pi z0/d) = {np.sin(np.pi*Z0/D)**2:.4f}")
print("Repulsion of two electrons at equal height (meV), local decay length (nm)")
print("rho/nm   two plates    one plate   no plates   local length")
for rho in (1.0, 3.0, 5.0, 10.0, 20.0, 30.0):
    print(f"{rho:5.1f} {1e3*series_energy(rho,Z0,Z0):13.6f} {1e3*one_plate_energy(rho,Z0,Z0):12.4f}"
          f" {1e3*COULOMB/KAPPA/rho:11.3f} {local_length(rho):12.4f}")
print(f"largest relative gap, series vs images: {worst:.1e}")
print(f"diagonalization, ideal plates, rho = 10 nm: {1e3*u_diag:.4f} meV")
print(f"terms for 1e-6 relative accuracy: {terms_needed(1.0)} at 1 nm, {terms_needed(10.0)} at 10 nm")
print(f"K0(pi) = {k0(np.pi):.6f}")
print(f"first term alone at rho = 10 nm: {1e3*series_terms(10.0,Z0,Z0)[0]:.4f} meV")
print(f"higher terms / first at rho = d: largest found {largest_remainder:.4f}, bound {bound:.4f}")
print(f"one-plate tail power of rho: {tail_power:.4f}")
print(f"square-array spacing at 1e12 cm^-2 (twice the mean nearest-neighbour distance of random traps): {spacing:.2f} nm")
print(f"kT at {TEMPERATURE:.0f} K = {1e3*KT:.2f} meV; repulsion of one pair at square-array spacing / kT = {u_spacing/KT:.3f}")
print(f"unscreened repulsion of one pair at square-array spacing / kT = {COULOMB/KAPPA/spacing/KT:.3f}")
print("Neglected effects")
print(f"metal screening length (rough input): {METAL_LENGTH} nm")
print(f"metal plates, local-screening model: decay length {1/k_metal:.4f} nm")
print(f"metal plates, local-screening model: repulsion at 10 nm {1e3*layered_energy(modes_metal,10.0,Z0,Z0):.4f} meV")
print(f"silicon plate: doping {DOPING:.0e} cm^-3, permittivity {KAPPA_SI}, NC {NC:.1e} cm^-3")
print(f"silicon screening length: {si_length:.3f} nm")
print(f"metal + silicon plates, local-screening model: decay length {1/k_silicon:.4f} nm")
print(f"metal + silicon plates, local-screening model: repulsion at 10 nm {1e3*layered_energy(modes_silicon,10.0,Z0,Z0):.4f} meV")
print(f"largest potential drop in silicon from one trapped electron (estimate): {1e3*si_drop:.2f} mV")
print(f"oxide 0.3 nm thicker: repulsion at 10 nm {1e3*series_energy(10.0,Z0,Z0,D+0.3):.4f} meV")
print(f"peak field at near plate: {10*field_near:.3f} MV/cm; at far plate: {10*field_far:.3f} MV/cm")
print(f"near-plate field / rough breakdown field of 10 MV/cm: {10*field_near/10:.3f}")
print(f"tunnelling inputs (rough): depth {TRAP_DEPTH} eV, mass {MASS} m_e, attempts {ATTEMPT:.0e} 1/s")
print(f"tunnelling decay constant {decay:.3f} 1/nm, exponent {2*decay*Z0:.2f}")
print(f"escape time to near plate: {escape_time:.1e} s = {escape_time/86400:.0f} days")
print("ALL CHECKS PASSED")
```

It prints:

```
e^2/(4 pi eps0) = 1.43996 eV nm
oxide: thickness 10.0 nm, trap height 4.0 nm, permittivity 3.9
screening length d/pi = 3.1831 nm
series prefactor 4 e^2/(4 pi eps0 kappa d) = 147.69 meV
sin^2(pi z0/d) = 0.9045
Repulsion of two electrons at equal height (meV), local decay length (nm)
rho/nm   two plates    one plate   no plates   local length
  1.0    315.233104     323.4254     369.222       0.8556
  3.0     72.198302      79.8598     123.074       1.8574
  5.0     27.957608      34.7069      73.844       2.3193
 10.0      3.990529       8.0908      36.922       2.7393
 20.0      0.122505       1.3204      18.461       2.9546
 30.0      0.004346       0.4156      12.307       3.0263
largest relative gap, series vs images: 3.0e-07
diagonalization, ideal plates, rho = 10 nm: 3.9905 meV
terms for 1e-6 relative accuracy: 39 at 1 nm, 4 at 10 nm
K0(pi) = 0.029509
first term alone at rho = 10 nm: 3.9419 meV
higher terms / first at rho = d: largest found 0.1311, bound 0.1910
one-plate tail power of rho: -2.9995
square-array spacing at 1e12 cm^-2 (twice the mean nearest-neighbour distance of random traps): 10.00 nm
kT at 300 K = 25.85 meV; repulsion of one pair at square-array spacing / kT = 0.154
unscreened repulsion of one pair at square-array spacing / kT = 1.428
Neglected effects
metal screening length (rough input): 0.05 nm
metal plates, local-screening model: decay length 3.3071 nm
metal plates, local-screening model: repulsion at 10 nm 4.4363 meV
silicon plate: doping 1e+19 cm^-3, permittivity 11.7, NC 2.8e+19 cm^-3
silicon screening length: 1.372 nm
metal + silicon plates, local-screening model: decay length 3.4031 nm
metal + silicon plates, local-screening model: repulsion at 10 nm 4.6389 meV
largest potential drop in silicon from one trapped electron (estimate): 7.95 mV
oxide 0.3 nm thicker: repulsion at 10 nm 4.2146 meV
peak field at near plate: 0.442 MV/cm; at far plate: 0.174 MV/cm
near-plate field / rough breakdown field of 10 MV/cm: 0.044
tunnelling inputs (rough): depth 2.5 eV, mass 0.5 m_e, attempts 1e+13 1/s
tunnelling decay constant 5.728 1/nm, exponent 45.82
escape time to near plate: 8.0e+06 s = 92 days
ALL CHECKS PASSED
```
